# The Reflectance Minimum above a Reststrahlen Band Is Not the Longitudinal Phonon: test program

```python
"""Result under test: the normal-incidence reflectance minimum above a
reststrahlen band lies, without damping, where permittivity = 1:
    w1^2 = (e L^2 - T^2)/(e - 1),
not at the longitudinal phonon L, where permittivity = 0 and reflectance = 1.
T, L: transverse and longitudinal phonon wavenumbers (1/cm)
e: high-frequency permittivity; g: damping (1/cm); fields ~ exp(-i w t).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for 4H-SiC, electric field perpendicular to c axis
T, L, e, g = 797.0, 970.0, 6.5, 5.0


def permittivity(w, damping=g, to=T, lo=L, high=e):
    return high + high * (lo**2 - to**2) / (to**2 - w**2 - 1j * damping * w)


def reflectance(eps, outer=1.0):
    n = np.sqrt(eps + 0j)
    return abs((outer - n) / (outer + n))**2


def frequency_at(eps, to=T, lo=L, high=e):
    """Undamped frequency above the band at which permittivity equals eps."""
    return np.sqrt((high * lo**2 - eps * to**2) / (high - eps))


def find_min(func, centre, half):
    """Minimum searched in the offset from centre, for fine resolution."""
    found = minimize_scalar(lambda x: func(centre + x), bounds=(-half, half),
                            method="bounded", options={"xatol": 1e-8})
    assert abs(found.x) < 0.98 * half, "minimum ran into the search limit"
    return centre + found.x


w1 = frequency_at(1.0)

# --- Ion-field equations diagonalized; transverse frequency = 1, c = 1 ---
def upper_polariton(k, high, static):
    b = np.sqrt(static - high)  # ion-field coupling fixed by static response
    # unknowns: displacement, velocity, D field, B field
    m = np.array([[0, 1, 0, 0],
                  [-1 - b * b / high, 0, b / high, 0],
                  [0, 0, 0, 1j * k],
                  [-1j * k * b / high, 0, 1j * k / high, 0]], dtype=complex)
    return max((1j * np.linalg.eigvals(m)).real)


for high, static in [(6.5, 9.6), (2.3, 5.9), (3.0, 10.0)]:
    b2 = static - high
    longitudinal = max(np.linalg.eigvals(
        np.array([[0, 1], [-1 - b2 / high, 0]], dtype=complex)).imag)
    assert abs(longitudinal - np.sqrt(static / high)) < 1e-10
    crossing = brentq(lambda k: upper_polariton(k, high, static) - k, 0.1, 50)
    predicted = frequency_at(1.0, 1.0, longitudinal, high)
    assert abs(crossing - predicted) < 1e-7
    assert crossing > longitudinal

# --- Undamped reflectance: total in the band, one zero above it ---
band = np.linspace(T + 0.01, L, 2001)
assert np.allclose(reflectance(permittivity(band, 0.0)), 1.0, atol=1e-6)
undamped_min = find_min(lambda w: reflectance(permittivity(w, 0.0)), 1000, 28)
assert abs(undamped_min - w1) < 1e-4
below = np.linspace(1, T - 0.01, 4000)
assert np.all(permittivity(below, 0.0).real > 1)
above = np.linspace(L, 5 * L, 40000)
eps_above = permittivity(above, 0.0).real
assert np.all(np.diff(eps_above) > 0)
assert np.sum(np.diff(np.sign(eps_above - 1)) != 0) == 1

# --- Reflectance from the wave admittance integrated through a thick slab ---
# Integration runs from the back face (admittance of vacuum) to the front.
# The slab must absorb all light returning from its back face.
phase_thickness = 1500.0  # vacuum wavevector times slab thickness
for w in (900.0, L, w1, 1050.0):
    eps = complex(permittivity(w))
    slab = solve_ivp(lambda s, y: -1j * (eps - y * y), (0, phase_thickness),
                     [1 + 0j], method="DOP853", rtol=1e-10, atol=1e-12)
    y = slab.y[0, -1]
    assert abs(abs((1 - y) / (1 + y))**2 - reflectance(eps)) < 1e-7

# --- Another outer medium moves the minimum, not the phonon ---
outer = 1.5
w_outer = frequency_at(outer**2)
found_outer = find_min(lambda w: reflectance(permittivity(w, 0.0), outer),
                       1045, 60)
assert abs(found_outer - w_outer) < 1e-3

# --- Weak damping: depth and place of the minimum ---
Q = w1**2 - T**2


def damped_min(damping):
    return find_min(lambda w: reflectance(permittivity(w, damping)), w1, 25)


def predicted_min(damping):
    return np.sqrt(w1**2 + damping**2 / 2 * ((e + 1) * w1**2 / Q - 1))


def predicted_depth(damping):
    return ((e - 1) * damping * w1 / (4 * Q))**2


# Tolerances allow for the next order in damping squared
for damping, tol in ((1.0, 0.01), (2.0, 0.03), (g, 0.10)):
    place = damped_min(damping)
    assert abs((place - w1) / (predicted_min(damping) - w1) - 1) < tol
    depth = reflectance(permittivity(place, damping))
    assert abs(depth / predicted_depth(damping) - 1) < tol
w_min = damped_min(g)
R_min = reflectance(permittivity(w_min))

# --- The loss function does mark the longitudinal phonon ---
loss_peak = find_min(lambda w: -(-1 / permittivity(w)).imag, L, 20)
assert abs(loss_peak - (L - g**2 / (8 * L))) < 1e-4
recovered = np.sqrt(((e - 1) * w_min**2 + T**2) / e)
assert abs(recovered - L) < 0.05 * (w_min - L)

# --- Oblique p-polarized light, isotropic crystal: second zero ---
angle = np.radians(30.0)


def p_numerator(w):
    eps = permittivity(w, 0.0).real
    return eps * np.cos(angle) - np.sqrt(eps - np.sin(angle)**2)


w_brewster = brentq(p_numerator, frequency_at(0.27), frequency_at(0.6))
assert abs(w_brewster - frequency_at(np.tan(angle)**2)) < 1e-6
assert L < w_brewster < w1

# --- Consequences of reading the minimum as the longitudinal phonon ---
to_meV = const.h * const.c * 100 / const.e * 1000
static_true, static_wrong = e * (L / T)**2, e * (w_min / T)**2
assert abs(permittivity(0.0).real - static_true) < 1e-10
coupling_true = 1 / e - 1 / static_true
coupling_wrong = 1 / e - 1 / static_wrong

# --- Sizes of neglected effects ---
mass, mobility = 0.4, 200.0  # rough: electron masses, cm2/Vs
to_wavenumber = 1 / (2 * np.pi * const.c * 100)
drude_damping = const.e / (mass * const.m_e * mobility * 1e-4) * to_wavenumber


def doped_permittivity(w, density):
    plasma = np.sqrt(density * 1e6 * const.e**2
                     / (const.epsilon_0 * mass * const.m_e)) * to_wavenumber
    return permittivity(w) - plasma**2 / (w**2 + 1j * drude_damping * w)


doped = {n: find_min(lambda w: reflectance(doped_permittivity(w, n)), w1, 25)
         for n in (1e16, 1e18)}
doped_loss = find_min(lambda w: -(-1 / doped_permittivity(w, 1e18)).imag,
                      L, 25)
softening, warming = 0.02, 150.0  # rough: 1/cm per K, and K
drop = softening * warming
warm_min = find_min(lambda w: reflectance(
    permittivity(w, g, T - drop, L - drop)), w1, 25)
double_min = damped_min(2 * g)

offcut = np.radians(4.0)
T_axis, L_axis, e_axis = 783.0, 964.0, 6.8  # rough, field along c axis


def offcut_permittivity(w):
    axial = permittivity(w, g, T_axis, L_axis, e_axis)
    return 1 / (np.cos(offcut)**2 / permittivity(w)
                + np.sin(offcut)**2 / axial)


offcut_min = find_min(lambda w: reflectance(offcut_permittivity(w)), w1, 22)
wafer_um = 350.0
absorption = 4 * np.pi * w_min * np.sqrt(permittivity(w_min)).imag  # 1/cm
round_trip = np.exp(-2 * absorption * wafer_um * 1e-4)

print(f"T, transverse phonon (input): {T:.0f} 1/cm")
print(f"L, longitudinal phonon (input): {L:.0f} 1/cm")
print(f"e, high-frequency permittivity (input): {e:.1f}")
print(f"g, damping (input): {g:.1f} 1/cm")
print(f"w1, undamped zero of reflectance: {w1:.2f} 1/cm")
print(f"w1 - L: {w1 - L:.2f} 1/cm")
print(f"Q = w1^2 - T^2: {Q:.0f} 1/cm^2")
print(f"damped minimum, numerical: {w_min:.2f} 1/cm")
print(f"damped minimum, wavelength: {1e4 / w_min:.3f} um")
print(f"longitudinal phonon, wavelength: {1e4 / L:.3f} um")
print(f"shift by damping, numerical: {w_min - w1:.3f} 1/cm")
print(f"shift by damping, formula: {predicted_min(g) - w1:.3f} 1/cm")
print(f"reflectance at minimum, numerical: {R_min:.2e}")
print(f"reflectance at minimum, formula: {predicted_depth(g):.2e}")
for w in (900.0, L, 980.0, 990.0, 1010.0, 1050.0):
    print(f"reflectance at {w:.0f} 1/cm: undamped "
          f"{reflectance(permittivity(w, 0.0)):.4f}, "
          f"damped {reflectance(permittivity(w)):.4f}")
print(f"high-frequency limit of reflectance: {reflectance(e):.4f}")
print(f"loss-function peak: {loss_peak:.3f} 1/cm")
print(f"L recovered from damped minimum: {recovered:.2f} 1/cm")
print(f"zero under outer index {outer}: {w_outer:.1f} 1/cm")
print(f"second zero, p light at 30 deg, undamped: {w_brewster:.1f} 1/cm")
print(f"phonon energy, true: {L * to_meV:.2f} meV")
print(f"phonon energy, misread: {w_min * to_meV:.2f} meV")
print(f"static permittivity, true: {static_true:.2f}")
print(f"static permittivity, misread: {static_wrong:.2f}")
print(f"coupling factor 1/e - 1/static, true: {coupling_true:.4f}")
print(f"coupling factor, misread: {coupling_wrong:.4f}")
print(f"coupling error: {100 * (coupling_wrong / coupling_true - 1):.1f} %")
print(f"carrier mass, mobility (input): {mass} m_e, {mobility:.0f} cm2/Vs")
for n, place in doped.items():
    print(f"shift of minimum, free carriers {n:.0e} cm-3: {place - w_min:.2f} 1/cm")
print(f"shift of loss peak, free carriers 1e18 cm-3: "
      f"{doped_loss - loss_peak:.2f} 1/cm")
print(f"softening, warming (input): {softening} 1/cm per K, {warming:.0f} K")
print(f"shift of minimum by warming: {warm_min - w_min:.2f} 1/cm")
print(f"shift of minimum, damping doubled: {double_min - w_min:.2f} 1/cm")
print(f"axial T, L, e (input): {T_axis:.0f} 1/cm, {L_axis:.0f} 1/cm, {e_axis}")
print(f"shift of minimum, 4 deg off-cut, field in tilt plane: {offcut_min - w_min:.3f} 1/cm")
print(f"absorption depth at minimum: {1e4 / absorption:.1f} um")
print(f"wafer thickness (input): {wafer_um:.0f} um")
print(f"round-trip intensity factor in wafer: {round_trip:.1e}")
print("done: every assertion held")
```

Output:

```
T, transverse phonon (input): 797 1/cm
L, longitudinal phonon (input): 970 1/cm
e, high-frequency permittivity (input): 6.5
g, damping (input): 5.0 1/cm
w1, undamped zero of reflectance: 998.24 1/cm
w1 - L: 28.24 1/cm
Q = w1^2 - T^2: 361271 1/cm^2
damped minimum, numerical: 998.36 1/cm
damped minimum, wavelength: 10.016 um
longitudinal phonon, wavelength: 10.309 um
shift by damping, numerical: 0.123 1/cm
shift by damping, formula: 0.123 1/cm
reflectance at minimum, numerical: 3.59e-04
reflectance at minimum, formula: 3.61e-04
reflectance at 900 1/cm: undamped 1.0000, damped 0.9558
reflectance at 970 1/cm: undamped 1.0000, damped 0.4135
reflectance at 980 1/cm: undamped 0.0535, damped 0.0535
reflectance at 990 1/cm: undamped 0.0057, damped 0.0062
reflectance at 1010 1/cm: undamped 0.0053, damped 0.0055
reflectance at 1050 1/cm: undamped 0.0399, damped 0.0400
high-frequency limit of reflectance: 0.1906
loss-function peak: 969.997 1/cm
L recovered from damped minimum: 970.11 1/cm
zero under outer index 1.5: 1050.1 1/cm
second zero, p light at 30 deg, undamped: 978.5 1/cm
phonon energy, true: 120.26 meV
phonon energy, misread: 123.78 meV
static permittivity, true: 9.63
static permittivity, misread: 10.20
coupling factor 1/e - 1/static, true: 0.0500
coupling factor, misread: 0.0558
coupling error: 11.6 %
carrier mass, mobility (input): 0.4 m_e, 200 cm2/Vs
shift of minimum, free carriers 1e+16 cm-3: 0.07 1/cm
shift of minimum, free carriers 1e+18 cm-3: 7.56 1/cm
shift of loss peak, free carriers 1e18 cm-3: 5.83 1/cm
softening, warming (input): 0.02 1/cm per K, 150 K
shift of minimum by warming: -3.01 1/cm
shift of minimum, damping doubled: 0.36 1/cm
axial T, L, e (input): 783 1/cm, 964 1/cm, 6.8
shift of minimum, 4 deg off-cut, field in tilt plane: -0.026 1/cm
absorption depth at minimum: 21.1 um
wafer thickness (input): 350 um
round-trip intensity factor in wafer: 3.8e-15
done: every assertion held
```
